# Kumagai–Oba Alignment from Site Potentials and an Anisotropic Point-Charge Model

A charged point defect in a periodic supercell interacts with its images and with the uniform background that keeps the cell neutral. This problem asks how to recover the energy of the isolated defect from one supercell, using electrostatic potentials at atomic sites.

Let the defect carry a charge density $\rho(\mathbf r)$, bound well inside a cell of volume $\Omega$ and edge of order $L$, with moments

$$q=\int\rho,\qquad p_i=\int\rho\,r_i,\qquad M_{ij}=\int\rho\,r_ir_j .$$

Charges are in units of $e$, lengths in nm, energies in eV, and $k=e^2/(4\pi\varepsilon_0)=1.439965$ eV nm. The potential $\varphi$, in volts, is that felt by a positive test charge. The host responds linearly through a symmetric, positive dielectric tensor $\varepsilon$, taken as independent of wavevector until part (f). Repeated indices are summed.

Supercell codes drop the $\mathbf G=0$ electrostatic term, so the average potential is zero in both the defect cell and the bulk cell. The model potential $\varphi$ stands for the difference $\varphi_{\rm defect}-\varphi_{\rm bulk}$. The first-order energy $\int\rho\,\varphi_{\rm bulk}$ is the same for the periodic and the isolated defect, and it cancels from their difference. The second-order energy is what has to be corrected.

## (a) The periodic point charge

*Find the zero-average potential $G_{\rm per}$ of a unit point charge in the anisotropic periodic medium, in a rapidly convergent form, and its value at the charge after the isolated potential has been removed.*

**Solution.** With the background included, Poisson's equation is

$$\varepsilon_{ij}\partial_i\partial_jG_{\rm per}=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\Big].$$

The factor $k$ is left outside. A plane wave gives $-\mathbf G\!\cdot\!\varepsilon\mathbf G$ on the left, hence

$$G_{\rm per}(\mathbf r)=\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{\mathbf G\cdot\varepsilon\mathbf G}.$$

This series converges slowly. Write $1/(\mathbf G\cdot\varepsilon\mathbf G)=\int_0^\infty ds\,e^{-s\,\mathbf G\cdot\varepsilon\mathbf G}$ and split the integral at $s_0=1/(4\eta^2)$. The part $s>s_0$ integrates to $e^{-\mathbf G\cdot\varepsilon\mathbf G/4\eta^2}/(\mathbf G\cdot\varepsilon\mathbf G)$ and converges fast in $\mathbf G$.

For $s<s_0$, add the missing $\mathbf G=0$ term, which is $4\pi s_0/\Omega=\pi/(\Omega\eta^2)$, and subtract it again. The completed sum becomes, by Poisson summation, a lattice sum of Gaussians. With $d_{\mathbf R}=\sqrt{(\mathbf r-\mathbf R)\cdot\varepsilon^{-1}(\mathbf r-\mathbf R)}$, each image contributes

$$\frac{4\pi}{\sqrt{\det\varepsilon}}\int_0^{s_0}\!ds\,\frac{e^{-d_{\mathbf R}^2/4s}}{(4\pi s)^{3/2}}
=\frac{2}{\sqrt{\pi\det\varepsilon}\,d_{\mathbf R}}\int_{\eta d_{\mathbf R}}^\infty\!dt\,e^{-t^2}
=\frac{\operatorname{erfc}(\eta d_{\mathbf R})}{\sqrt{\det\varepsilon}\,d_{\mathbf R}},$$

where $t=d_{\mathbf R}/(2\sqrt s)$. Therefore

$$G_{\rm per}=\sum_{\mathbf R}\frac{\operatorname{erfc}(\eta d_{\mathbf R})}{\sqrt{\det\varepsilon}\,d_{\mathbf R}}+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-\mathbf G\cdot\varepsilon\mathbf G/4\eta^2}}{\mathbf G\cdot\varepsilon\mathbf G}e^{i\mathbf G\cdot\mathbf r}-\frac{\pi}{\Omega\eta^2}.$$

The last constant keeps the average at zero. Without it, a comparison of potentials would have an arbitrary offset that depends on $\eta$.

The isolated potential is $G_{\rm iso}=1/(\sqrt{\det\varepsilon}\,d_0)$. Define $\psi=G_{\rm per}-G_{\rm iso}$. In the home term, $[\operatorname{erfc}(\eta d_0)-1]/d_0=-\operatorname{erf}(\eta d_0)/d_0\to-2\eta/\sqrt\pi$ as $d_0\to0$. Thus

$$\psi(0)=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta d_{\mathbf R})}{\sqrt{\det\varepsilon}\,d_{\mathbf R}}+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-\mathbf G\cdot\varepsilon\mathbf G/4\eta^2}}{\mathbf G\cdot\varepsilon\mathbf G}-\frac{\pi}{\Omega\eta^2}-\frac{2\eta}{\sqrt{\pi\det\varepsilon}},$$

with $d_{\mathbf R}$ now evaluated at $\mathbf r=0$. At fixed cell shape and tensor, $\psi(0)$ scales as $1/L$.

## (b) The energy error of the supercell

*Find $E_{\rm per}-E_{\rm iso}$ through order $1/\Omega$. What does the second-order term become when $M_{ij}=m\varepsilon_{ij}$?*

**Solution.** Charging the defect gradually from zero gives half the product of final charge and final potential, because the potential is linear in the charge:

$$E_{\rm per}=\frac k2\iint\rho(\mathbf r)\rho(\mathbf r')G_{\rm per}(\mathbf r-\mathbf r')\,d^3r\,d^3r'.$$

The background adds no separate energy, since $G_{\rm per}$ averages to zero. The isolated energy has $G_{\rm iso}$ in the same place, so

$$E_{\rm per}-E_{\rm iso}=\frac k2\iint\rho(\mathbf r)\rho(\mathbf r')\,\psi(\mathbf r-\mathbf r')\,d^3r\,d^3r'.$$

The function $\psi$ is smooth near the origin, as the singularity of the home charge has been removed. It is even, because a Bravais lattice has inversion symmetry, so odd terms vanish in its expansion. With $\mathbf u=\mathbf r-\mathbf r'$ and $\psi_{ij}=\partial_i\partial_j\psi(0)$,

$$\psi(\mathbf u)=\psi(0)+\tfrac12\psi_{ij}u_iu_j+O(L^{-5}).$$

The double integral of $u_iu_j=r_ir_j+r'_ir'_j-r_ir'_j-r'_ir_j$ is $2(qM_{ij}-p_ip_j)$. Hence

$$E_{\rm per}-E_{\rm iso}=\frac k2q^2\psi(0)+\frac k2\,(qM_{ij}-p_ip_j)\psi_{ij}+O(L^{-5}).$$

Place the origin at the charge centroid, so that $p_i=0$. This is possible whenever $q\neq0$.

Subtracting $\varepsilon_{ij}\partial_i\partial_jG_{\rm iso}=-4\pi\delta(\mathbf r)$ from the periodic equation leaves the background alone near the origin:

$$\varepsilon_{ij}\psi_{ij}=\frac{4\pi}{\Omega}.$$

If $M_{ij}=m\varepsilon_{ij}$, the second term is therefore $(k/2)qm(4\pi/\Omega)=2\pi kqm/\Omega$. For charge of one sign $qm>0$, so this term raises the supercell energy. It comes from the finite size of the defect charge in the field of the background. In a cell of compact shape the first term is normally negative and larger.

## (c) The same term seen at far sites

*The moment $m$ is not known in a real calculation. Find what the potential outside the defect reveals about it, and construct the correction.*

**Solution.** At a site outside the charge and its images, expand in the source coordinate:

$$\varphi(\mathbf r)=k\int\rho(\mathbf r')G_{\rm per}(\mathbf r-\mathbf r')\,d^3r'
=k\Big[qG_{\rm per}-p_i\partial_iG_{\rm per}+\tfrac12M_{ij}\partial_i\partial_jG_{\rm per}-\cdots\Big].$$

The second term vanishes by the choice of origin. For $M_{ij}=m\varepsilon_{ij}$ the third contains $\varepsilon_{ij}\partial_i\partial_jG_{\rm per}$, which equals $4\pi/\Omega$ away from the point charges. Thus

$$\varphi(\mathbf r)-kqG_{\rm per}(\mathbf r)=\frac{2\pi km}{\Omega}\equiv\Delta\varphi$$

through this order: a constant, the same at each far site. Multiplication by $q$ gives the second-order energy of part (b). The factor is one because the $\tfrac12$ of the electrostatic energy is offset by the two equal contributions to $\langle u_iu_j\rangle$, one from each charge factor. The correction is

$$\boxed{E_{\rm iso}\simeq E_{\rm per}+E_{\rm PC}-q\,\Delta\varphi,\qquad E_{\rm PC}=-\frac k2q^2\psi(0)}$$

$$\Delta\varphi=\big\langle\varphi_{\rm defect}-\varphi_{\rm bulk}-kqG_{\rm per}\big\rangle_{\rm far\ sites}.$$

This is the Kumagai–Oba form. If a code reports the potential energy of an electron, $V=-\varphi$ in these units, the last energy term is $+q\,\Delta V$. The formation energy is then

$$E_f=E[D^q]-E[{\rm bulk}]-\sum_in_i\mu_i+q(\epsilon_v+E_F)+E_{\rm PC}-q\Delta\varphi,$$

where $n_i$ atoms of chemical potential $\mu_i$ have been added, $\epsilon_v$ is the valence-band edge of the bulk cell, and $E_F$ is measured from that edge. The alignment is already present in the last term, so $\epsilon_v$ must not be shifted by it again.

A Gaussian charge with covariance $m\varepsilon$ is a sharp case. Its higher moments are products of $\varepsilon$, so they contract the derivatives into repeated $\varepsilon_{ij}\partial_i\partial_j$ acting on a constant, which gives zero. Apart from exponentially small tails, no higher term remains. For $q=1$, $m=0.0006$ nm² and a strongly anisotropic tensor in a skew cell of 1.7160 nm³, direct plane-wave sums give 3.16348 mV at all five far points examined, equal to $2\pi km/\Omega$. The corrected energy differs from the separately integrated isolated energy by about $2\times10^{-12}$ eV.

## (d) When the moment does not match the tensor

*Find what the correction misses for a general $M_{ij}$, and give a case in which the omission vanishes.*

**Solution.** Separate

$$M_{ij}=m\varepsilon_{ij}+T_{ij},\qquad m=\tfrac13\operatorname{tr}(\varepsilon^{-1}M).$$

Since $\operatorname{tr}(\varepsilon^{-1}\varepsilon)=3$, this choice makes $\operatorname{tr}(\varepsilon^{-1}T)=0$. In the scaled coordinates $\varepsilon^{-1/2}\mathbf r$, in which the medium is isotropic, $T$ is a traceless quadrupole. Its isolated potential averages to zero over directions in those coordinates.

If the site average also removes the quadrupole potential, $\Delta\varphi$ captures $m$ alone, and at order $1/\Omega$ the corrected energy retains

$$E_{\rm per}+E_{\rm PC}-q\Delta\varphi-E_{\rm iso}=\frac k2\,qT_{ij}\psi_{ij}.$$

This is of order $1/\Omega$, like the alignment itself. The average over the far sites need not remove the quadrupole exactly, even when the sites are dense, and this adds a further error.

For an isotropic medium in a cubic cell, symmetry requires $\psi_{ij}=4\pi\delta_{ij}/(3\varepsilon\Omega)$. Then $T_{ij}\psi_{ij}\propto\operatorname{tr}T=0$, and the remainder vanishes at this order. In the skew cell it does not. A unit charge made of two narrow spherical Gaussians has a second-moment energy of 0.941 meV by direct calculation and 0.939 meV from the formula of part (b). The part proportional to $\varepsilon$ is 1.761 meV and the quadrupole part is $-0.822$ meV. An ideal alignment would remove the former and leave the latter.

The position of the model charge matters in a similar way. The energy error does not depend on that position: off the centroid, the term $-(k/2)p_ip_j\psi_{ij}$ of part (b) cancels the growth of $qM_{ij}$. The site offset does change, because the sites see the enlarged $M_{ij}$ and a dipole potential as well. The average of the dipole potential depends on how the sites are placed. It can have a part linear in the displacement, which for small displacements exceeds the quadratic term. In general the alignment then no longer gives the correct second-order term.

## (e) A doubly negative vacancy in 4H-SiC

*Apply the method to a model silicon vacancy with $q=-2$. Decide which sites to average, and find the errors before and after each correction.*

**Solution.** Take rough, round values for 4H-SiC: $a=0.31$ nm, $c=1.00$ nm, $\varepsilon_\perp=9.7$ and $\varepsilon_\parallel=10.2$. The charge is shared equally by Gaussians of standard deviation $w=0.08$ nm on the four carbon neighbours. The supercell energy and potential come from a plane-wave sum in this dielectric model, not from a density-functional calculation. The ideal lattice sites serve as sampling points.

The far sites are those outside the sphere inscribed in the Wigner–Seitz cell. This sphere is the largest one around the defect that does not cross into the cell of an image. In the 4×4×1 cell, with 127 atoms and $\Omega=1.3316$ nm³, its radius is 0.500 nm and 81 sites lie on or outside it.

The moments can be found by hand. One neighbour lies at height $3c/16$; three lie at height $-c/16$ and lateral distance $a/\sqrt3$. The centroid is at the vacant site, and

$$\frac{M_{xx}}q=\frac{a^2}{8}+w^2=0.01841\ {\rm nm^2},\qquad
\frac{M_{zz}}q=\frac{(3c/16)^2+3(c/16)^2}{4}+w^2=0.01812\ {\rm nm^2}.$$

Therefore

$$m=\frac{-2}{3}\left[\frac{2(0.01841)}{9.7}+\frac{0.01812}{10.2}\right]=-0.003715\ e\,{\rm nm^2},$$

$$\frac{2\pi km}{\Omega}=\frac{2\pi(1.439965)(-0.003715)}{1.3316}=-0.02524\ {\rm V}.$$

The sampled mean is $-25.175$ mV, close to this estimate. With $\psi(0)=-0.261226$ nm⁻¹,

$$E_{\rm PC}=-\tfrac12(1.439965)(4)(-0.261226)=0.7523\ {\rm eV},$$

$$-q\Delta\varphi=-(-2)(-0.025175)=-0.0504\ {\rm eV}.$$

The total correction is 0.7020 eV, or 0.025797 Ha. It takes the supercell energy from 0.5174 to 1.2194 eV, which agrees with the isolated energy to 0.1 meV.

Errors relative to the isolated energy, in meV, with charge and tensor held fixed:

| Cell | Uncorrected | $E_{\rm PC}$ added | Both terms added |
|---|---:|---:|---:|
| 4×4×1 | −702.0 | 50.3 | −0.07 |
| 6×6×2 | −446.2 | 11.3 | 0.14 |
| 8×8×2 | −369.9 | 6.25 | −0.11 |

The first and last cells have the same shape, with edges differing by a factor of two. The error left by $E_{\rm PC}$ falls by 8.05, close to the volume ratio of eight and so consistent with a $1/\Omega$ term.

The final errors do not fall steadily. In the 4×4×1 cell, the energy beyond the point-charge term is 50.28 meV, whereas $q$ times the moment estimate is 50.49 meV: a difference of $-0.21$ meV. The sampled offset differs from its moment estimate by 0.068 mV, which contributes $+0.14$ meV. These partly cancel, so the small final number is not a measure of the accuracy of either piece.

The site differences are not uniform. Their standard deviation is 6.56 mV in the smallest cell and 0.410 mV in the cell with doubled edges, a ratio of 16. An octupole potential, which falls as $r^{-4}$, would give this ratio; a quadrupole would give eight. The tetrahedral group of charges has an octupole moment, so the scaling supports that origin for most of the scatter.

At the farthest site, $r=0.873$ nm, the defect potential is 162.5 mV and the point-charge potential 183.2 mV. Both are positive although $q$ is negative, because the average over the cell must vanish. Their difference, $-20.8$ mV, lies within one standard deviation of the mean.

At the four nearest sites the mean difference is $+82.2$ mV. These sites lie inside the defect charge, where the expansion of part (c) does not apply. Using them would change the alignment energy from $-0.050$ to $+0.164$ eV.

## (f) Screening that depends on wavevector

*At short distances the electrons cannot screen fully. Find how this changes the energy and the alignment, and decide whether the correction still improves the 4×4×1 result.*

**Solution.** For wavevector $\mathbf Q$, add a short-range part to the interaction:

$$\frac{4\pi}{\mathbf Q\cdot\varepsilon\mathbf Q}+\frac{4\pi\beta}{Q^2+\kappa^2},\qquad a_s=\frac{\beta}{\kappa^2}.$$

Here $\beta=1-1/\bar\varepsilon$, with $\bar\varepsilon=9.867$ the mean of the three principal values. The added part tends to the constant $4\pi a_s$ as $Q\to0$. Because $\bar\varepsilon$ is the static value, this form gives the lattice part of the screening the same short length as the electronic part, which is a simplification.

If this short-range interaction does not reach the images, its sum over all $\mathbf G$, including zero, reproduces the isolated energy. The supercell omits $\mathbf G=0$, where $|\rho_{\mathbf G}|^2=q^2$. The shifts in energy and far potential are thus

$$\delta(E_{\rm per}-E_{\rm iso})=-\frac{k}{2\Omega}\,4\pi a_sq^2=-\frac{2\pi ka_sq^2}{\Omega},\qquad
\delta(\Delta\varphi)=-\frac{4\pi ka_sq}{\Omega}.$$

The alignment subtracts $q\,\delta(\Delta\varphi)$, twice the energy shift. The corrected energy is then too high by

$$-\frac{2\pi ka_sq^2}{\Omega}+\frac{4\pi ka_sq^2}{\Omega}=+\frac{2\pi ka_sq^2}{\Omega}.$$

The factor of one in part (c) relied on the expansion of two charge factors in the energy. The interaction occurs there once, so the factor $\tfrac12$ is not compensated.

For a rough screening length $1/\kappa=0.04$ nm, $a_s=0.001438$ nm², and the predicted error is

$$\frac{2\pi(1.439965)(0.001438)(4)}{1.3316}=0.0391\ {\rm eV}.$$

Direct sums give an energy shift of $-39.1$ meV, a site offset of $+38.8$ mV and an added error of 38.5 meV. The site offset is slightly below the ideal 39.1 mV; the negative tail of the short-range potential at the innermost sampled sites acts in that direction.

Now combine this with part (e). With $E_{\rm PC}$ alone the error is $50.3-39.1=11.2$ meV. The total site offset is $-25.2+38.8=+13.6$ mV, so the alignment adds a further 27.2 meV and the error becomes 38.4 meV. For these parameters the alignment makes the energy worse. The sub-meV errors of part (e) therefore belong to local screening and are not an accuracy to expect of the method in a real crystal. Since the remainder scales as $1/\Omega$ at fixed shape, cells of different size can reveal it.

## (g) From the model to silicon carbide

*Which dielectric tensor belongs in the correction, and which other effects matter for this example?*

**Solution.** The tensor must describe the response that the supercell calculation allows. If the ions relax, it is the static tensor used above; if they are clamped, it is the electronic one. With rough electronic values of 6.6 and 6.8, $E_{\rm PC}$ becomes 1.114 eV, a rise of 0.362 eV at fixed cell and charge. The wrong tensor is thus a larger error here than omitting the alignment. Replacing the static tensor by its isotropic mean changes $E_{\rm PC}$ by only 1.7 meV, because the assumed anisotropy is weak and the cell is compact. In a long or flat cell the same replacement can matter more.

The lattice and dielectric constants are of the size appropriate to 4H-SiC, but the charge shape and the short-range screening length are model choices. The calculated energies are not predictions for a measured vacancy. In the neutral doped regions of a device, the assumption of a carrier-free host also fails. For non-degenerate carriers of density $n$, linear screening replaces $1/r$ by $e^{-r/\lambda}/r$, with

$$\lambda=\sqrt{\frac{\bar\varepsilon k_BT}{4\pi kn}},\qquad
\delta E=\frac q2\lim_{r\to0}\frac{kq}{\bar\varepsilon}\,\frac{e^{-r/\lambda}-1}{r}=-\frac{kq^2}{2\bar\varepsilon\lambda}.$$

At 300 K and $n=10^{17}$ cm⁻³, $\lambda=11.9$ nm and $\delta E\approx-25$ meV. This is only an order-of-magnitude estimate. Linear screening requires the potential energy of a carrier to be well below $k_BT$, but at $r=\lambda$ the unscreened value $k|q|/(\bar\varepsilon\lambda)$ is already about 25 meV, against $k_BT=26$ meV. For electrons, which this defect repels, the depletion saturates and the linear form overstates the size of the shift. The charge $q=-2$ is kept only to set the scale: in n-type 4H-SiC at this density the Fermi level lies little more than 0.1 eV below the conduction band, where the reported levels of the silicon vacancy favour a more negative charge state. The shift is a physical change of the defect energy in doped material, not a supercell error, and the correction does not include it.

Nonlinear response, atomic-scale local fields and spill of the defect state into the host bands lie outside this model, and their size is not estimated here. Spill undermines the method itself: if the added charge spreads through the cell, there is no region outside the defect, and the far-site offset loses the meaning derived in part (c). The full set of computed values is in the numerical output below.

## Calculated quantities

```
Coulomb constant k = 1.439965 eV nm
SKEW-CELL TESTS (unit charge)
volume = 1.7160 nm^3, psi(0) = -0.305156 1/nm
eps:psi'' = 7.32457, 4 pi/volume = 7.32306 1/nm^3
matched m = 0.0006 nm^2
far offsets: min 3.16348, max 3.16348 mV
offset from formula = 3.16348 mV
matched charge, corrected-energy error = 2.2e-12 eV
unmatched, second-moment energy: direct 0.9412 meV
  from moment formula 0.9386 meV
  part proportional to eps 1.7606 meV
  quadrupole remainder -0.8224 meV
MODEL Si VACANCY IN 4H-SiC (rough parameters)
a = 0.31 nm, c = 1.00 nm, q = -2 e
eps_perp = 9.7, eps_par = 10.2, Gaussian width = 0.08 nm
isolated energy = 1.21944 eV
cell 4x4x1: 127 atoms, 1.3316 nm^3, radius 0.500 nm, 81 far sites
  E_per 0.51742, E_PC 0.75231, -q dphi -0.05035 eV
  dphi -25.175, spread 6.561, moment formula -25.243 mV
  errors: raw -702.03, PC only 50.28, full -0.07 meV
cell 6x6x2: 575 atoms, 5.9922 nm^3, radius 0.930 nm, 252 far sites
  E_per 0.77320, E_PC 0.45757, -q dphi -0.01119 eV
  dphi -5.593, spread 0.841, moment formula -5.609 mV
  errors: raw -446.24, PC only 11.33, full 0.14 meV
cell 8x8x2: 1023 atoms, 10.6528 nm^3, radius 1.000 nm, 616 far sites
  E_per 0.84954, E_PC 0.37616, -q dphi -0.00636 eV
  dphi -3.178, spread 0.410, moment formula -3.155 mV
  errors: raw -369.91, PC only 6.25, full -0.11 meV
PC-only error ratio, 4x4x1 to 8x8x2 = 8.048
DETAILS FOR 4x4x1
psi(0) = -0.261226 1/nm
farthest site: r = 0.8732 nm
  phi = 162.463 mV, point-charge model = 183.235 mV
mean offset at the 4 nearest sites = 82.17 mV
total correction = 0.7020 eV = 0.025797 Ha
NEGLECTED EFFECTS FOR 4x4x1
screening length = 0.04 nm, a = 0.001438 nm^2
dispersion: energy shift -39.08 meV, site offset 38.77 mV
  added error after correction 38.46 meV, formula 39.08 meV
clamped-ion eps = 6.6, 6.8: E_PC = 1.1144 eV
  change from static tensor = 0.3621 eV
isotropic mean eps = 9.867: E_PC change = 1.718 meV
carriers 1e+17 cm^-3 at 300 K: Debye length 11.87 nm
  free-carrier energy shift = -24.58 meV
```
